# Real-frequency Eliashberg gap: MSC iteration versus Padé for an Einstein mode

Replacing $i\omega_n$ by $\omega+i0^+$ in the Matsubara Eliashberg equations does not in general give the gap at real frequency. The resulting function has poles in the upper half-plane, where a retarded function has none, and it is real on the real axis, so it contains no phonon emission. At low temperature the error is exponentially small as long as $\Omega-|\omega|\gg T$, apart from a very narrow neighbourhood of $|\omega|=\Omega-\Delta_0$, where the divergent density of states at the gap edge $\Delta_0$ outweighs the small thermal factor. The edge itself is given accurately when $\Omega-\Delta_0\gg T$. The density of states and the damping at higher frequency need a proper continuation. The Marsiglio-Schossmann-Carbotte (MSC) equations repair the substitution using the phonon spectrum. The Padé approximant uses the Matsubara values alone. The two do not start from the same information, and their errors have to be read with that in mind.

## Model and Matsubara equations

We set $\hbar=k_B=1$ and take isotropic Migdal-Eliashberg theory with a constant density of states and an infinite band. The spectrum is $\alpha^2F(\nu)=a\,\delta(\nu-\Omega)$ with $a=\lambda\Omega/2$, so that

$$\lambda(z)=\frac{\lambda\Omega^2}{\Omega^2-z^2}=a\left[\frac{1}{\Omega-z}+\frac{1}{\Omega+z}\right].$$

With $\omega_m=(2m+1)\pi T$, $E_m=\sqrt{\omega_m^2+\Delta_m^2}$, $G_m=\omega_m/E_m$ and $F_m=\Delta_m/E_m$,

$$\omega_nZ_n=\omega_n+\pi T\sum_m\lambda(i\omega_n-i\omega_m)G_m,\qquad Z_n\Delta_n=\pi T\sum_m\lambda(i\omega_n-i\omega_m)F_m+\phi_\infty .$$

The Coulomb term $\phi_\infty=-\mu^*\pi T\sum_{|\omega_m|<\omega_c}F_m$ is cut off in $m$ and not in $n$, so it is a constant and continues trivially. At large $n$, $Z_n\to1$ and $\Delta_n\to\phi_\infty$.

The sign part of the sum over $G_m$ reduces to a finite sum, so we write $G_m=\mathrm{sgn}\,\omega_m+(G_m-\mathrm{sgn}\,\omega_m)$. With $l=n-m$ and $\lambda_l=\lambda(2\pi iTl)$, the sign part is $\sum_{l\le n}\lambda_l-\sum_{l\ge n+1}\lambda_l$. Since $\lambda_l$ is even, the terms $l\le-(n+1)$ cancel the second sum and leave $\lambda_0+2\sum_{l=1}^n\lambda_l$. The remaining sums are cut at a frequency $W$ and iterated to a fixed point. The omitted tail of the gap sum, with $2\pi T\sum\to\int d\omega$, is $\int_W^\infty(\lambda\Omega^2/\omega^2)(\phi_\infty/\omega)\,d\omega=\lambda\Omega^2\phi_\infty/2W^2$, so the truncation error falls as $W^{-2}$.

## The MSC equations

Let $\tilde\omega(z)=zZ(z)$ and $\phi(z)=Z(z)\Delta(z)$ be the retarded functions, $\rho=\sqrt{\tilde\omega^2-\phi^2}$, $g=\tilde\omega/\rho$ and $h=\phi/\rho$, so that $g^2-h^2=1$. The branch comes from the band integral: closing $\int d\xi\,(\rho^2-\xi^2)^{-1}$ in the upper $\xi$ plane gives $-i\pi/\rho$ when $\mathrm{Im}\,\rho>0$. At a node with $m\ge0$, $\rho=iZ_mE_m$, hence $g(i\omega_m)=G_m$ and $ih(i\omega_m)=F_m$. We take $g$ and $h$ to be analytic for $\mathrm{Im}\,z>0$, as band integrals of retarded Green's functions are.

The substituted gap sum contains the terms $\pi Ta F_m/u$ with $u=\Omega-z+i\omega_m$ or $u=\Omega+z-i\omega_m$. For $m\ge0$ these have poles at $z=i\omega_m\pm\Omega$. We need a term that cancels the poles and vanishes at each node $i\omega_n$. Let $f(x)=1/(e^{x/T}+1)$ and $n_B=1/(e^{\Omega/T}-1)$. Because $e^{\pm i\omega_m/T}=-1$, two identities hold:

$$f(u\mp i\omega_m)=\frac{1}{1-e^{u/T}}\approx-\frac{T}{u}\quad(u\to0),\qquad f(\Omega\mp i\omega_n)=\frac{1}{1-e^{\Omega/T}}=-n_B .$$

Consider $A\,[n_B+f(\Omega-z)]\,ih(z-\Omega)$. By the second identity it vanishes at $z=i\omega_n$. Near $z=\Omega+i\omega_m$ we have $\Omega-z=u-i\omega_m$ and $ih(z-\Omega)\to F_m$, so it behaves as $-ATF_m/u$, which cancels $\pi TaF_m/u$ when $A=\pi a$. For the poles at $z=i\omega_m-\Omega$, $\Omega+z=u+i\omega_m$ gives the same $A$ with $f(\Omega+z)\,ih(z+\Omega)$. The $Z$ equation multiplied by $i$ has the same structure with $F_m\to iG_m$ and $ih\to ig$. The result is

$$\tilde\omega(z)=z+i\pi T\sum_m\lambda(z-i\omega_m)G_m+i\pi a\{[n_B+f(\Omega-z)]g(z-\Omega)+[n_B+f(\Omega+z)]g(z+\Omega)\},$$

$$\phi(z)=\phi_\infty+\pi T\sum_m\lambda(z-i\omega_m)F_m+i\pi a\{[n_B+f(\Omega-z)]h(z-\Omega)+[n_B+f(\Omega+z)]h(z+\Omega)\}.$$

The right-hand sides, built from the true $g$ and $h$, are analytic for $\mathrm{Im}\,z>0$, agree with the data at all nodes, and grow no faster than a power of $z$ above any line $\mathrm{Im}\,z=\eta>0$. Their difference from the true functions, divided by a power of $z+i\Omega$, is bounded there and vanishes at the nodes. A bounded analytic function that is not zero has zeros obeying the Blaschke condition $\sum\mathrm{Im}\,z_n/(\Omega^2+|z_n|^2)<\infty$, and $\sum1/\omega_n$ diverges. The difference is therefore zero: within this model the retarded functions satisfy the MSC equations with no approximation.

In the normal state $g=1$, and on the real axis $\mathrm{Im}\,\tilde\omega=\pi a[2n_B+f(\Omega-\omega)+f(\Omega+\omega)]$, which at $T=0$ switches on at $|\omega|=\Omega$, the threshold for emission.

## Working form and iteration

Write $\lambda(z-i\omega_m)=a[(i\omega_m-x_-)^{-1}-(i\omega_m-x_+)^{-1}]$ with $x_\pm=z\pm\Omega$, and pair $\omega_m$ with $-\omega_m$. Since $(\pm i\omega-x)^{-1}=(\mp i\omega-x)/(x^2+\omega^2)$, the sum of the pair is $-2x/(x^2+\omega^2)$, needed for the even $F_m$, and the difference is $-2i\omega/(x^2+\omega^2)$, needed for the odd $G_m$. For the sign part the difference is $(i\omega-x)^{-1}+(i\omega+x)^{-1}$, and $(i\omega_m\mp x)^{-1}=(-i/2\pi T)(m+\tfrac12\pm ix/2\pi T)^{-1}$. The sum $\sum_{m\ge0}(m+y)^{-1}$ equals $-\psi(y)$ plus a divergent constant that cancels between $x_-$ and $x_+$. The prefactors are $i\pi T\,(i/2\pi T)=-\tfrac12$ for the digamma functions and $i\pi T(-2i)=2\pi T$ for the remainder. Thus the Matsubara parts are $\tilde\omega^0=z+a[U(x_-)-U(x_+)]$ and $\phi^0=\phi_\infty+a[V(x_-)-V(x_+)]$, with

$$U(x)=-\tfrac12\left[\psi\!\left(\tfrac12+\tfrac{ix}{2\pi T}\right)+\psi\!\left(\tfrac12-\tfrac{ix}{2\pi T}\right)\right]+2\pi T\sum_{m\ge0}\frac{(G_m-1)\,\omega_m}{x^2+\omega_m^2},$$

$$V(x)=-2\pi T\,x\sum_{m\ge0}\frac{F_m}{x^2+\omega_m^2}.$$

Both are real for real $x$. The equations couple $z$ to $z\pm\Omega$, so they close on a ladder $z_k=s+k\Omega$. One computes $U$ and $V$ once per rung, starts from $g=1$, $h=0$, and in each Jacobi sweep updates $\tilde\omega,\phi$ on all rungs from the previous $g,h$, holding the normal-state values beyond the ends. On the real axis $\mathrm{Im}\,\rho$ can vanish to rounding where there is no damping, and $\mathrm{Re}\,g$, the density of states, vanishes in the gap. Both are non-negative on the right branch and both change sign with $\rho$, so the sign is chosen to make $\mathrm{Im}\,\rho/|\rho|+\mathrm{Re}\,g/|g|\ge0$.

Rung $\omega$ depends on $\omega-\Omega$ with weight $n_B+f(\Omega-\omega)$, and $\omega-\Omega$ depends back on $\omega$ with weight $n_B+f(\omega)$. Since $f(x)<e^{-x/T}$ and $f<1$, the product is below $n_B^2+2n_B+e^{-\Omega/T}$. For $T\ll\Omega$ the system is triangular up to this factor, multiplied by derivatives of $g$ and $h$ that are large near the singular points found below. Information flows outward by one rung per sweep: for $s=\Omega/2$ the first sweep fixes rung $0$ up to $f(\Omega/2)$, and $\omega=2.5\,\Omega$ is reached in the third. On high rungs $h\approx\phi/\omega$, so an error in $\phi$ is passed on multiplied by about $\pi a/\omega$, and the unconverged front decays roughly as $(\pi a/\Omega)^k/k!$. When $T$ is comparable to $\Omega$ the loop weight is not small and this argument gives no guarantee of convergence.

An a posteriori error estimate follows from Cauchy's formula on the line $z=x+i\pi T/2$, which lies below all nodes:

$$F_n=\frac{i\phi_\infty}{i\omega_n+i\Omega}+\frac{1}{2\pi i}\int dx\,\frac{ih(z)-i\phi_\infty/(z+i\Omega)}{z-i\omega_n},$$

and likewise for $g-1$. The subtraction removes the $1/z$ tail of $ih$. A leftover pole or a wrong weight appears as a residual against the input $F_n$, $G_n$.

## Singularities on the real axis

For $T\ll\Omega-\Delta_0$ the function $\Delta(\omega)$ is real near the edge $\Delta(\Delta_0)=\Delta_0$. At $\omega=\Delta_0+u$, $\omega^2-\Delta^2\approx2\Delta_0(1-\Delta')u$ with $\Delta'=d\Delta/d\omega$, so

$$g_0\approx\sqrt{\frac{\Delta_0}{2(1-\Delta')u}}.$$

One rung up the weight is $n_B+f(-\Delta_0)$, which we set to $1$ for $T\ll\Delta_0$: $\tilde\omega=A+i\pi ag_0$, $\phi=B+i\pi ah_0$, with $A,B$ the smooth Matsubara parts. Using $g_0^2-h_0^2=1$,

$$\rho^2=A^2-B^2-\pi^2a^2+2i\pi a(Ag_0-Bh_0)\approx2i\pi a(A-B)\,g_0,$$

because $g_0-h_0=1/(g_0+h_0)\to0$. Provided $A\ne B$, $g_1\approx i\pi ag_0/\rho=\sqrt{i\pi ag_0/2(A-B)}$, with relative corrections of order $A/\pi ag_0$. The same step repeats, so $|g_k|\propto u^{-1/2},u^{-1/4},u^{-1/8},\dots$ at $\Delta_0+k\Omega$. The gap stays finite and touches the line $\Delta=\omega$:

$$\Delta-\omega=\omega\,\frac{\phi-\tilde\omega}{\tilde\omega}\approx\omega\,\frac{B-A}{i\pi a\,g_0}\propto u^{1/2}.$$

The branch points of $\Delta(\omega)$ sit at the isolated frequencies $\Delta_0+k\Omega$, $k\ge1$, because the spectrum is a $\delta$-function. At finite $T$ the edge at $-\Delta_0$ adds one at $\Omega-\Delta_0$, where the divergent $g$ and $h$ enter with weight $f(\Delta_0)$, and the higher rungs $k\Omega-\Delta_0$ inherit it. Just above $\Omega-\Delta_0$, where $\omega-\Omega$ lies in the gap, $ig$ is large and negative and $ih$ large and positive. Approaching from above, $\Delta$ therefore rises through $\omega$, has a pole where $\tilde\omega$ passes through zero, and returns to touch $-\omega$. The crossing $\Delta=\omega$ is a further edge with an inverse-square-root $g$, which gives further branch points on the rungs above. In the example below the crossing lies $5\times10^{-10}$ eV and the pole $7\times10^{-11}$ eV above $\Omega-\Delta_0$. The small weight makes these features very narrow when $T\ll\Delta_0$. Strictly, thermal damping at finite $T$ moves the branch points slightly below the real axis and turns the divergences into high finite peaks, but the shift is exponentially small for $T\ll\Omega-\Delta_0$ and is neglected here. A rational function has poles and no branch points, so it can at best imitate them.

## Padé approximants

Given $u_i=\Delta(z_i)$ at $z_i=i\omega_{i-1}$, $i=1,\dots,N$, set $\gamma_1(z)=\Delta(z)$ and define $\gamma_p$ by $\gamma_{p-1}(z)=b_{p-1}/[1+(z-z_{p-1})\gamma_p(z)]$ with $b_p=\gamma_p(z_p)$. Solving for $\gamma_p$ gives the Thiele recursion in the Vidberg-Serene form,

$$\gamma_p(z_i)=\frac{\gamma_{p-1}(z_{p-1})-\gamma_{p-1}(z_i)}{(z_i-z_{p-1})\,\gamma_{p-1}(z_i)},\qquad i\ge p .$$

Replacing $\gamma_N(z)$ by $b_N$ gives $C_N=b_1/r_1$, with $r_N=1$ and $r_p=1+b_{p+1}(z-z_p)/r_{p+1}$. At $z=z_j$ the factor $z-z_j$ removes all deeper levels, and the truncation with them, so $C_N(z_j)=u_j$. At large $z$, $r_{N-1}\propto z$, $r_{N-2}$ tends to a constant, and so on alternately. Even $N$ gives $C_N\propto1/z$ and odd $N$ a constant. Since $\Delta\to\phi_\infty\neq0$, odd $N$ has the right form at large $z$, and we use it here. This says nothing about accuracy at low or moderate frequency.

## Propagation of noise

Let $\Delta_m\to\Delta_m(1+\sigma\epsilon_m)$ with independent unit Gaussian $\epsilon_m$, $m\ge0$.

For MSC at $x=\Delta_0$ the ladder terms carry weight $f(\Omega-\Delta_0)$ and are dropped. Differentiating, $dF/d\Delta=1/E-\Delta^2/E^3=\omega^2/E^3$ and $dG/d\Delta=-\omega\Delta/E^3$. With $\lambda_m^\mp=\lambda(x\mp i\omega_m)$, $\theta_m=1$ below $\omega_c$ and $0$ above, and $\delta\Delta=x\,\delta\phi/\tilde\omega-x\phi\,\delta\tilde\omega/\tilde\omega^2$, we get $\delta\Delta=\sigma\sum_mc_m\epsilon_m$,

$$c_m=\frac{\pi Tx}{\tilde\omega}\left[(\lambda_m^-+\lambda_m^+-2\mu^*\theta_m)\frac{\omega_m^2\Delta_m}{E_m^3}+\frac{\phi}{\tilde\omega}\,i(\lambda_m^--\lambda_m^+)\frac{\omega_m\Delta_m^2}{E_m^3}\right],$$

which is real because $\lambda_m^+$ is the conjugate of $\lambda_m^-$. The rms error is $\sigma\|c\|_2$, and for $|\epsilon_m|\le1$ the worst case is $\sigma\|c\|_1$. Varying $\Delta(\Delta_0)=\Delta_0$ gives the shift of the edge, $\delta\Delta_0=\delta\Delta/(1-\Delta')$. Higher rungs are differentiable functions of lower ones away from the singular points, so the error stays linear in $\sigma$ there. Within $|\delta\Delta_0|$ of $\Omega+\Delta_0$ the cusp moves past the observation point and the error is of order $|\delta\Delta_0|^{1/2}$.

For Padé with $N=2n+1$ and $C=P/Q$ of degree $n$ over $n$, $\delta C=(Q\,\delta P-P\,\delta Q)/Q^2$. The numerator has degree at most $N-1$ and must equal $Q(z_i)^2\delta u_i$ at the $N$ nodes, so it is fixed by the Lagrange polynomials $\ell_i$:

$$\delta C(z)=\sum_i\ell_i(z)\,\frac{Q(z_i)^2}{Q(z)^2}\,\delta u_i .$$

This holds to first order for a non-degenerate interpolant. It is an extrapolation off the line of nodes, enhanced where zeros of $Q$ approach the real axis, and it stops applying once $\delta Q$ is comparable to $Q$.

The difficulty is not special to Padé. The function $\Delta_0e^{iz\tau}$ with $\tau=\ln(1/\sigma)/\pi T$ is analytic and bounded above the axis and real on the imaginary axis. At the nodes it equals $\Delta_0\sigma^{2m+1}\le\sigma\Delta_0$, at height $\eta$ its size is $\Delta_0\sigma^{\eta/\pi T}$, and on the real axis its size is $\Delta_0$. Two admissible functions that agree to $\sigma\Delta_0$ at all nodes differ by $\Delta_0$ on the axis, so a method that assumes only analyticity and boundedness has no worst-case accuracy there. MSC escapes because such a perturbation does not solve the equations, and it enters through the $c_m$.

## Worked example

The parameters are round model values: $\Omega=0.010$ eV, $\lambda=1$, $\mu^*=0.1$, $\omega_c=0.10$ eV, so $a=0.0050$ eV and $\pi a=0.0157$ eV. The temperature is $T=2.00\times10^{-4}$ eV (2.32 K). The unit eigenvalue of the linearized gap equation gives $T_c=7.98\times10^{-4}$ eV (9.26 K), so $T/T_c=0.25$. The MSC solution is the reference below. It solves this model, which omits vertex corrections, finite bandwidth, anisotropy and phonon linewidth.

With 1591 positive frequencies up to $W=2.00$ eV, $\Delta(i\omega_0)=1.5644\times10^{-3}$ eV and $\phi_\infty=-4.05\times10^{-4}$ eV. Halving $W$ moves $\Delta(i\omega_0)$ by $2.3\times10^{-8}$ eV. Under $W^{-2}$ scaling the coarse error is four times the fine one, so the fine error is $2.3\times10^{-8}/3\approx8\times10^{-9}$ eV. Both continuations receive the same data, so differences between them can be smaller than this. The Cauchy residual over $n=0$ to $4$, by the midpoint rule on $|x|<40\,\Omega$, is $6\times10^{-7}$ in the dimensionless $F_n,G_n$. On that line 80 rungs converge to $10^{-12}$ in 18 sweeps, in line with $1.57^{18}/18!\approx5\times10^{-13}$. Here $n_B\approx1.9\times10^{-22}$ is invisible. For $\lambda=3$ and $T=1.5\times10^{-3}$ eV, where $n_B=1.27\times10^{-3}$, the residual is $3\times10^{-7}$ after 28 sweeps, and dropping $n_B$ raises it to $2.7\times10^{-3}$.

Brent's method on $\mathrm{Re}\,\Delta(\omega)=\omega$ gives $\Delta_0=1.5871\times10^{-3}$ eV, so $2\Delta_0/T_c=3.174/0.798=3.98$, with $Z(\Delta_0)=1.973$ and, by central difference, $\Delta'=0.0251$. At $\omega=2.5\,\Omega$ the error in $\Delta$ is $2.5\times10^{-3}$ eV after two sweeps and $6.7\times10^{-14}$ eV after three, the order of $\pi af(\Omega/2)=0.0157\,e^{-25}=2\times10^{-13}$ eV.

Between $u=10^{-13}$ and $10^{-12}$ eV the logarithmic slopes of $|g_k|$ are $-0.5000$, $-0.2500$ and $-0.1271$. At $u=10^{-12}$ eV, $g_0=\sqrt{1.587\times10^{-3}/(2\times0.975\times10^{-12})}=2.85\times10^4$ and $\pi ag_0=448$ eV. The computed $|\Delta-\omega|=7.1\times10^{-7}$ eV at $\Omega+\Delta_0=0.011587$ eV implies $|A-B|=7.1\times10^{-7}\times448/0.011587=0.027$ eV and $|g_1|=\sqrt{448/0.055}=90$. Taking $A$ of similar size on the next rung, the correction $A/\pi ag_1\approx0.02$ varies as $u^{1/4}$ and shifts the slope by about $0.005$ times a phase factor, the order of the departure $0.002$ from $-1/8$. Extrapolated beyond its accurate range, and so for the order of magnitude only, the asymptotic form has $|\Delta-\omega|$ reach half of $\omega$ at $|u|\approx(5.8\times10^{-3}/7.1\times10^{-7})^2\times10^{-12}=7\times10^{-5}$ eV. The computed distances are $9\times10^{-5}$ eV above the cusp and $3\times10^{-4}$ eV below it.

Values of $\Delta(\omega)$ in $10^{-3}$ eV, with Padé for $N=41$ in double precision:

| $\omega$ (eV) | MSC | Padé |
|---|---|---|
| 0.0050 | $1.7864$ | $1.7864$ |
| 0.0095 | $2.8731$ | $2.8727-0.006i$ |
| 0.0110 | $4.550$ | $4.675+0.106i$ |
| 0.0120 | $4.522+5.782i$ | $5.954+5.476i$ |
| 0.0150 | $0.869+3.318i$ | $0.813+3.118i$ |
| 0.0210 | $1.873+4.501i$ | $-0.414+4.745i$ |
| 0.0250 | $-2.721+2.171i$ | $-2.878+2.767i$ |

The MSC imaginary part at $0.0050$ eV is $-8\times10^{-14}$ eV. It is negative because $h(\omega-\Omega)<0$ makes $\mathrm{Im}\,\phi<0$ while $g>0$ makes $\mathrm{Im}\,\tilde\omega>0$, and both lower $\mathrm{Im}(\phi/\tilde\omega)$. At $0.0095$ and $0.0110$ eV it is below $10^{-21}$ eV, since $\omega-\Omega$ lies in the gap, where $ig$ and $ih$ are real. In this table Padé leaks damping below threshold and misses by $1.46/7.34=20\%$ of $|\Delta|$ at $0.0120$ eV. The Padé entries above $\Omega$ depend on the last digit of the data: in eight draws of relative changes of $2\times10^{-16}$ the miss at $0.0120$ eV ranged from $17\%$ to $28\%$, and the real part at $0.0210$ eV from $-0.04$ to $1.0$ in the units of the table, so its negative sign in the table is not a stable feature.

Errors are $|\Delta-\Delta_{\rm MSC}|$ in eV at $\omega=\Delta_0$ and averaged on a grid of spacing $10^{-4}$ eV over a low window $(0,0.7\,\Omega)$ and a high window $(\Omega,3\,\Omega)$. For Padé with no added noise:

| $N$ | edge | low | high |
|---|---|---|---|
| 11 | $5.2\times10^{-10}$ | $5.0\times10^{-8}$ | $2.5\times10^{-3}$ |
| 21 | $8.7\times10^{-12}$ | $4.8\times10^{-9}$ | $8.6\times10^{-4}$ |
| 41 | $5.8\times10^{-12}$ | $3.9\times10^{-9}$ | $9.0\times10^{-4}$ |
| 81 | $1.1\times10^{-11}$ | $4.7\times10^{-9}$ | $1.3\times10^{-3}$ |

At $\omega=\Delta_0$ the gap function is found to $4\times10^{-9}$ of $\Delta_0$ at $N=41$, while the high window is wrong by $0.57\,\Delta_0$ on average. In double precision little or nothing is gained beyond $N=21$, and the entries for $N=41$ and $81$ scatter with the last digit of the data: relative changes of $2\times10^{-16}$ move the high-window error over $0.7$ to $1.8\times10^{-3}$ eV at $N=41$ and $1.0$ to $2.6\times10^{-3}$ eV at $N=81$, and the edge error at $N=41$ up to $4\times10^{-11}$ eV. Rounding of the data sets this floor. Data with relative rounding $10^{-19}$ still leave a low-window error of several $10^{-9}$ eV. With data good to about 55 digits and the fraction evaluated in 90, the edge, low and high errors are $1\times10^{-13}$, $3.5\times10^{-10}$ and $4.0\times10^{-4}$ eV at $N=41$, and $9\times10^{-16}$, $2.6\times10^{-11}$ and $2.3\times10^{-4}$ eV at $N=81$. The high window, which holds the cusps, converges slowly even then.

With noise, medians over 15 draws shared by both methods, Padé at $N=41$:

| $\sigma$ | MSC edge | MSC high | Padé edge | Padé high |
|---|---|---|---|---|
| $10^{-10}$ | $3.0\times10^{-14}$ | $1.4\times10^{-13}$ | $3.2\times10^{-10}$ | $1.3\times10^{-3}$ |
| $10^{-8}$ | $3.0\times10^{-12}$ | $1.4\times10^{-11}$ | $2.6\times10^{-9}$ | $1.3\times10^{-3}$ |
| $10^{-6}$ | $3.0\times10^{-10}$ | $1.4\times10^{-9}$ | $4.6\times10^{-8}$ | $3.5\times10^{-3}$ |
| $10^{-4}$ | $3.0\times10^{-8}$ | $1.4\times10^{-7}$ | $1.0\times10^{-6}$ | $3.8\times10^{-3}$ |

The sums give $\|c\|_2=0.228\,\Delta_0$ and $\|c\|_1=0.600\,\Delta_0$, so MSC damps noise at the edge. At $\sigma=10^{-4}$ the rms is $0.228\times10^{-4}\times1.587\times10^{-3}=3.6\times10^{-8}$ eV, the Gaussian median is $0.67$ of that, $2.4\times10^{-8}$ eV, and the sample of 15 gave $3.0\times10^{-8}$ eV. The edge itself moves by $1/(1-0.0251)=1.026$ times as much. The log-log slope is $1.000$ in all three measures, because the grid point nearest a cusp is $4\times10^{-5}$ eV away, far more than the shift. At the first cusp, $\omega=\Omega+\Delta_0$, the same shift would give about $7.1\times10^{-7}\sqrt{3\times10^{-8}/10^{-12}}=1\times10^{-4}$ eV. The perturbation $\Delta_0e^{iz\tau}$ at $\sigma=10^{-4}$, $\Omega\tau=146.6$, of size $1.59\times10^{-3}$ eV on the axis, moves MSC by $8\times10^{-9}$ eV at the edge and $4\times10^{-8}$ eV in the high window.

Straight-line fits to the Padé errors give slopes $0.59$ at the edge, $0.42$ in the low window (from $2.7\times10^{-8}$ to $8.0\times10^{-6}$ eV) and $0.09$ in the high window. These are empirical values for this $N$ and $T$ and not power laws: at the edge the slope between neighbouring rows rises from about $0.45$ to $0.67$. The first-order formula predicts slope $1$, and the edge error grows more slowly than that throughout the table, so the formula does not describe noise of this size. The Padé-to-MSC ratio at the edge falls from $1.1\times10^4$ to $35$, and at $\sigma=10^{-4}$ Padé still gives $\Delta(\Delta_0)$ to $1.0\times10^{-6}/1.587\times10^{-3}=6\times10^{-4}$ of $\Delta_0$. This is far better than the worst case above. The two cases differ in one respect: at $T\to0$ the gap is real for $|\omega|<\Omega+\Delta_0$ and continues across the axis by reflection, so the edge is an interior point of the domain of analyticity, whereas $\Delta_0e^{iz\tau}$ is not real on the axis. Whether this accounts for the accuracy of Padé is not shown here.

The MSC errors assume that $\lambda$, $\Omega$, $\mu^*$ and $\omega_c$ are those that produced the data. If the data come from a theory with another kernel, the pole cancellation refers to the wrong poles and these figures do not apply, whereas the Padé construction needs no kernel.
